**High-energy empty states and the GW self-energy of a compact d shell**

In Hartree atomic units, empty states above energy E contribute −(8/3) ρ̄ₙ/K³ to the correlation self-energy of an occupied orbital n, to leading order. Here K = √(2E), and ρ̄ₙ is the average of the polarizable electron density over |φₙ|². The program compares this law with explicit RPA sums over the eigenstates of a model ion that has a filled d shell and a filled valence s shell. It asserts agreement between 3200 and 6400 eV within 15% for d and 20% for s; the output shows deviations of about 6% and 3%. It also asserts that screening changes the contributions above 1600 eV by less than 3%, that the d shell's share of the s tail follows the density overlap, and that the tested occupied-state term is small. Further assertions cover the Coulomb solver, the convergence in multipoles and the plane-wave band count. The density overlap is 32 times larger for d than for s, and with G alone cut at 400 eV the missing self-energies are about 0.31 eV and 0.008 eV.

## Check in Python

```python
"""
Result under test (Hartree atomic units): empty states above a high energy E
add to the GW correlation self-energy of an occupied state n the amount
    tail_n(E) = -(8/3) * overlap_n / K**3,     K = sqrt(2 E),
    overlap_n = integral of |phi_n|^2 * rho,   rho = electron density.
The law is compared with explicit sums over the eigenstates of a model ion with
a filled compact d shell and a filled valence s shell, screened in the RPA.
Symbols: l = orbital angular momentum, L = multipole of the Coulomb interaction,
m = empty state in G, i -> p = excitation in the polarizability.
Radial functions u(r) are stored as c = sqrt(weight) * u on a Lobatto grid.
"""
from math import factorial
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_legendre, roots_jacobi

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e9          # nm
REST = physical_constants["electron mass energy equivalent in MeV"][0] * 1e6

# ---- model parameters (round values, regime of Ga 3d in GaN) ----
level_d, level_s = -28.0, -11.0        # eV
screen_nm, sphere_nm = 0.038, 0.40     # core screening length, sphere radius
ion_charge = 2.0
pair_volume_nm3 = 0.023                # rough volume of one GaN pair
target_eV = 0.05
edges_eV = np.array([200., 400., 800., 1600., 3200., 6400., 12800.])
L_MAX = 70

# ---- radial grid and the operator -d^2/dr^2 with u(0) = u(R) = 0 ----
R = sphere_nm / BOHR
n_pts = 202
x = np.concatenate(([-1.0], np.sort(roots_jacobi(n_pts - 2, 1, 1)[0]), [1.0]))
leg = eval_legendre(n_pts - 1, x)
w_all = 2 / (n_pts * (n_pts - 1) * leg**2) * R / 2
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
deriv = leg[:, None] / leg[None, :] / gap
np.fill_diagonal(deriv, 0.0)
deriv[0, 0] = -n_pts * (n_pts - 1) / 4
deriv[-1, -1] = n_pts * (n_pts - 1) / 4
deriv *= 2 / R
stiff = deriv.T @ (w_all[:, None] * deriv)
w = w_all[1:-1]
r = (R * (x + 1) / 2)[1:-1]
minus_d2 = stiff[1:-1, 1:-1] / np.sqrt(np.outer(w, w))
minus_d2 = (minus_d2 + minus_d2.T) / 2


def hamiltonian(l, core):
    v = -(ion_charge + core * np.exp(-r * BOHR / screen_nm)) / r
    return minus_d2 / 2 + np.diag(l * (l + 1) / (2 * r**2) + v)


def lowest(l, core):
    return eigh(hamiltonian(l, core), eigvals_only=True,
                subset_by_index=[0, 0])[0]


core_high = brentq(lambda b: lowest(2, b) - level_d / HARTREE, 5, 30)
core_low = brentq(lambda b: lowest(0, b) - level_s / HARTREE, -80, 0)

energies, vectors = [], []
for l in range(L_MAX + 3):
    e, c = eigh(hamiltonian(l, core_high if l >= 2 else core_low))
    keep = e < edges_eV[-1] / HARTREE
    energies.append(e[keep])
    vectors.append(c[:, keep])

shells = [(2, energies[2][0], vectors[2][:, 0].copy()),    # index 0: d shell
          (0, energies[0][0], vectors[0][:, 0].copy())]    # index 1: s shell
for l in (0, 2):                                           # keep empty states
    energies[l] = energies[l][1:]
    vectors[l] = vectors[l][:, 1:]
assert min(e[0] for e in energies) > shells[1][1]


def coulomb_kernel(L):
    """r_<^L / r_>^(L+1) from the radial Poisson equation, free boundary."""
    green = np.linalg.inv(minus_d2 + np.diag(L * (L + 1) / r**2))
    scale = r * np.sqrt(w)
    image = np.outer((r / R)**L, (r / R)**L) / R
    return (2 * L + 1) * green / np.outer(scale, scale) + image


def reduced_sq(a, L, b):
    """Squared reduced matrix element of the angular tensor C^L."""
    J = a + L + b
    if J % 2 or b < abs(a - L) or b > a + L:
        return 0.0
    g = J // 2
    top = (factorial(J - 2*a) * factorial(J - 2*L) * factorial(J - 2*b)
           * factorial(g)**2)
    low = (factorial(J + 1) * (factorial(g - a) * factorial(g - L)
                               * factorial(g - b))**2)
    return (2 * a + 1) * (2 * b + 1) * (top / low)


# Coulomb solver against the known self-repulsion 5*zeta/8 of a 1s density
zeta = 2.0
c_1s = np.sqrt(w) * 2 * zeta**1.5 * r * np.exp(-zeta * r)
assert abs(c_1s**2 @ coulomb_kernel(0) @ c_1s**2 - 5 * zeta / 8) < 1e-5

# ---- explicit sums over states, sorted into energy windows ----
nb = len(edges_eV)
window = np.arange(nb)


def bins(e):
    return np.searchsorted(edges_eV, e * HARTREE)


rpa = np.zeros((2, nb))                # target, window of m
ring = np.zeros((2, nb, 2, nb))        # target, window of m, shell i, window of p
hole = np.zeros((2, nb))               # occupied m: target, window of p
last_L = np.zeros((2, nb))
for L in range(L_MAX + 1):
    kernel = coulomb_kernel(L)
    dens, delta, label = [], [], []
    for i, (li, ei, ci) in enumerate(shells):
        for lp in range(abs(li - L), li + L + 1):
            ang = reduced_sq(li, L, lp)
            if ang > 0:
                dens.append(ci[:, None] * vectors[lp]
                            * np.sqrt(2 * ang / (2 * L + 1)))
                delta.append(energies[lp] - ei)
                label.append(i * nb + bins(energies[lp]))
    dens, delta = np.hstack(dens), np.concatenate(delta)
    label = np.concatenate(label)
    assert delta.min() > 0
    select = (label[:, None] == np.arange(2 * nb)).astype(float)
    potential = kernel @ dens
    coupling = dens.T @ potential
    root = np.sqrt(delta)
    matrix = np.diag(delta**2) + root[:, None] * (coupling + coupling.T) * root
    omega2, z = eigh(matrix)
    omega = np.sqrt(omega2)
    xy = root[:, None] * z / np.sqrt(omega)
    for n, (ln, en, cn) in enumerate(shells):
        added = np.zeros(nb)
        for lm in range(abs(ln - L), ln + L + 1):
            ang = reduced_sq(ln, L, lm) / (2 * ln + 1)
            if ang == 0:
                continue
            em = energies[lm]
            pick = (bins(em)[:, None] == window).astype(float)
            bare = (cn[:, None] * vectors[lm]).T @ potential
            term2 = -ang * bare**2 / (em[:, None] + delta - en)
            ring[n] += (pick.T @ term2 @ select).reshape(nb, 2, nb)
            full = -ang * (bare @ xy)**2 / (em[:, None] + omega - en)
            added += pick.T @ full.sum(axis=1)
        rpa[n] += added
        last_L[n] = added
        for lo, eo, co in shells:
            ang = reduced_sq(ln, L, lo) / (2 * ln + 1)
            fast = (label % nb) >= 4           # p above 1600 eV only
            if ang > 0:
                bare = (cn * co) @ potential[:, fast]
                val = ang * bare**2 / (en - eo + delta[fast])
                np.add.at(hole[n], label[fast] % nb, val)
rpa, ring, hole, last_L = (a * HARTREE for a in (rpa, ring, hole, last_L))

# ---- density overlaps and the analytic law ----
part = np.array([[np.sum(cn**2 * ci**2 / w * 2 * (2*li + 1) / (4*np.pi*r**2))
                  for li, _, ci in shells] for _, _, cn in shells])
overlap = part.sum(axis=1)


def law(n, e_eV):
    return -8 / 3 * overlap[n] / (2 * e_eV / HARTREE)**1.5 * HARTREE


ratio = np.array([[rpa[n, b] / (law(n, edges_eV[b-1]) - law(n, edges_eV[b]))
                   for b in (3, 4, 5)] for n in (0, 1)])
ring_m = ring.sum(axis=(2, 3))
screening = rpa / ring_m
share_sum = ring[1, 5, 0].sum() / ring_m[1, 5]
share_law = part[1, 0] / overlap[1]
hole_ratio = hole[0, 4:].sum() / abs(law(0, 1600.0))

missing_g, missing_both = {}, {}
for b, e in ((1, 400.), (2, 800.), (3, 1600.)):
    missing_g[e] = [rpa[n, b+1:6].sum() + law(n, 6400.) for n in (0, 1)]
    missing_both[e] = [ring[n].sum() - ring[n, :b+1, :, :b+1].sum()
                       + law(n, 12800.) for n in (0, 1)]

# ---- number of bands for the wanted remainder ----
volume = pair_volume_nm3 / BOHR**3
k_need = (8 / 3 * overlap * HARTREE / target_eV)**(1 / 3)
bands = volume * k_need**3 / (6 * np.pi**2)
idx = np.arange(-20, 21)
g2 = (idx[:, None, None]**2 + idx[None, :, None]**2 + idx[None, None, :]**2)
counted = np.sum(g2 * (2 * np.pi / volume**(1/3))**2 < k_need[0]**2)

# ---- size of neglected effects ----
zeta_core = (31 - (7 * 0.35 + 8 * 0.85 + 2)) / 3      # Slater's rules, 3s and 3p
c_core = np.sqrt(w) * r**3 * np.exp(-zeta_core * r)
c_core /= np.linalg.norm(c_core)
c_d = shells[0][2]
core_overlap = np.sum(c_d**2 * c_core**2 / w * 8 / (4 * np.pi * r**2))
kinetic_d = (c_d @ minus_d2 @ c_d / 2 + np.sum(c_d**2 * 3 / r**2)) * HARTREE

print(f"model levels d, s: {shells[0][1]*HARTREE:.2f}, "
      f"{shells[1][1]*HARTREE:.2f} eV")
print(f"ion charge {ion_charge:.0f} e; screening length {screen_nm} nm; "
      f"sphere radius {sphere_nm} nm")
print(f"core strengths l>=2, l<2: {core_high:.3f}, {core_low:.3f} e")
print("mean radius d, s: " + ", ".join(
    f"{np.sum(c**2 * r)*BOHR:.4f}" for _, _, c in shells) + " nm")
print(f"density overlap d, s: {overlap[0]/BOHR**3:.1f}, "
      f"{overlap[1]/BOHR**3:.1f} nm^-3; ratio {overlap[0]/overlap[1]:.2f}")
print(f"part of d overlap from its own shell: {part[0,0]/overlap[0]:.4f}")
print("empty-state self-energy by window of m (RPA), d and s:")
start = 0.0
for b, e in enumerate(edges_eV[:6]):
    print(f"  {start:.0f} to {e:.0f} eV: {rpa[0,b]:.5f}, {rpa[1,b]:.5f} eV; "
          f"RPA/second order {screening[0,b]:.4f}, {screening[1,b]:.4f}")
    start = e
for j, b in enumerate((3, 4, 5)):
    print(f"explicit sum / law, {edges_eV[b-1]:.0f} to {edges_eV[b]:.0f} eV: "
          f"d {ratio[0,j]:.4f}, s {ratio[1,j]:.4f}")
print(f"share of s tail caused by d shell: sum {share_sum:.4f}, "
      f"overlap {share_law:.4f}")
print(f"occupied-m term, p above 1600 eV, over d tail: {hole_ratio:.5f}")
print(f"last multipole {L_MAX}, share of top window: d "
      f"{last_L[0,5]/rpa[0,5]:.1e}, s {last_L[1,5]/rpa[1,5]:.1e}")
for e in missing_g:
    print(f"missing above {e:.0f} eV, G cut: d {missing_g[e][0]:.4f}, "
          f"s {missing_g[e][1]:.4f} eV")
    print(f"  G and polarizability cut (second order): d "
          f"{missing_both[e][0]:.4f}, s {missing_both[e][1]:.4f} eV")
    print(f"  leading law: d {law(0,e):.4f}, s {law(1,e):.4f} eV")
print(f"GaN pair volume (rough): {pair_volume_nm3} nm^3; "
      f"wanted remainder {target_eV} eV")
print(f"cutoff needed by law: d {k_need[0]**2/2*HARTREE:.0f}, "
      f"s {k_need[1]**2/2*HARTREE:.0f} eV")
print(f"bands needed per pair by law: d {bands[0]:.0f}, s {bands[1]:.0f}; "
      f"counted lattice vectors for d {counted}")
print(f"neglected 3s,3p density: overlap with d "
      f"{core_overlap/BOHR**3:.1f} nm^-3, {core_overlap/overlap[0]:.3f} of model")
print(f"d kinetic energy: {kinetic_d:.1f} eV; over 3200 eV: "
      f"{kinetic_d/3200:.4f}")
print(f"relativity, 6400 eV over rest energy: {6400/REST:.4f}")

# Corrections to the law are of order (local kinetic energy)/E, several times
# the ratio printed above, hence tolerances of 15 to 20 percent at 3200 eV.
assert abs(ratio[0, 2] - 1) < 0.15
assert abs(ratio[1, 2] - 1) < 0.20
assert np.all(np.abs(screening[:, 4:6] - 1) < 0.03)
assert abs(share_sum - share_law) < 0.06
assert abs(hole_ratio) < 0.10
assert last_L[0, 5] / rpa[0, 5] < 1e-3 and last_L[1, 5] / rpa[1, 5] < 1e-2
assert abs(counted / bands[0] - 1) < 0.03
print("every check passed")
```

It prints:

```
model levels d, s: -28.00, -11.00 eV
ion charge 2 e; screening length 0.038 nm; sphere radius 0.4 nm
core strengths l>=2, l<2: 12.056, -11.562 e
mean radius d, s: 0.0624, 0.1838 nm
density overlap d, s: 4241.5, 131.5 nm^-3; ratio 32.25
part of d overlap from its own shell: 0.9952
empty-state self-energy by window of m (RPA), d and s:
  0 to 200 eV: -3.28770, -2.28926 eV; RPA/second order 0.5987, 0.4522
  200 to 400 eV: -0.50834, -0.01267 eV; RPA/second order 0.8068, 0.9704
  400 to 800 eV: -0.20152, -0.00474 eV; RPA/second order 0.9242, 0.9944
  800 to 1600 eV: -0.07425, -0.00186 eV; RPA/second order 0.9820, 0.9985
  1600 to 3200 eV: -0.02437, -0.00067 eV; RPA/second order 0.9962, 0.9997
  3200 to 6400 eV: -0.00870, -0.00025 eV; RPA/second order 0.9993, 0.9999
explicit sum / law, 800 to 1600 eV: d 1.1355, s 0.9164
explicit sum / law, 1600 to 3200 eV: d 1.0541, s 0.9363
explicit sum / law, 3200 to 6400 eV: d 1.0645, s 0.9674
share of s tail caused by d shell: sum 0.7791, overlap 0.7743
occupied-m term, p above 1600 eV, over d tail: 0.00484
last multipole 70, share of top window: d 3.1e-07, s 1.2e-03
missing above 400 eV, G cut: d -0.3133, s -0.0077 eV
  G and polarizability cut (second order): d -0.4724, s -0.0109 eV
  leading law: d -0.2861, s -0.0089 eV
missing above 800 eV, G cut: d -0.1118, s -0.0029 eV
  G and polarizability cut (second order): d -0.1553, s -0.0036 eV
  leading law: d -0.1012, s -0.0031 eV
missing above 1600 eV, G cut: d -0.0375, s -0.0011 eV
  G and polarizability cut (second order): d -0.0488, s -0.0012 eV
  leading law: d -0.0358, s -0.0011 eV
GaN pair volume (rough): 0.023 nm^3; wanted remainder 0.05 eV
cutoff needed by law: d 1280, s 126 eV
bands needed per pair by law: d 2391, s 74; counted lattice vectors for d 2373
neglected 3s,3p density: overlap with d 6381.1 nm^-3, 1.504 of model
d kinetic energy: 139.2 eV; over 3200 eV: 0.0435
relativity, 6400 eV over rest energy: 0.0125
every check passed
```
